Dear Marta,

Two coherent γ′ particles in your nickel contact layer interact through the strain that each of them sets up. With nickel's cubic elastic constants, the interaction is attractive along [100] and repulsive along [111]. The problems below build up this result, each followed by its solution, and the last two put in the numbers.

**Conventions.** The grain is an infinite, linear elastic cubic crystal without applied load, and the Cartesian axes are its cube axes. The tensor strain is $\varepsilon_{ij}$, with trace $\operatorname{tr}\varepsilon$. The anisotropy is measured by

$$d=C_{11}-C_{12}-2C_{44},$$

which vanishes for an isotropic solid. Mechanical stability is assumed: $C_{44}>0$, $C_{11}>C_{12}$ and $C_{11}+2C_{12}>0$. The vector from particle 1 to particle 2 is $\mathbf r=r\mathbf n$, with $|\mathbf n|=1$. Interaction energies are counted from zero at infinite separation.

## Problem 1. What is the strength of a particle?

A particle of volume $V$ has the elastic constants and orientation of the matrix. Cut free, it would have the uniform strain $\varepsilon^*\delta_{ij}$ relative to the matrix. Find its dipole strength $P$, and the interaction energy of two such particles in the point limit.

**Solution.** Inside the particle the elastic energy density is quadratic in $\varepsilon_{ij}-\varepsilon^*\delta_{ij}$. Expanding the square gives the ordinary elastic energy, a constant, and the coupling

$$-(C_{11}+2C_{12})\,\varepsilon^*\operatorname{tr}\varepsilon .$$

The factor appears because a uniform dilatation $\varepsilon^*\delta_{ij}$ produces the stress $(C_{11}+2C_{12})\varepsilon^*\delta_{ij}$. Integrated over a small particle, the coupling is $-P\operatorname{tr}\varepsilon$, with

$$P=(C_{11}+2C_{12})\,\varepsilon^*V .$$

$P$ is an energy, and the dipole tensor is $P\delta_{ij}$.

For two particles the total energy is a quadratic form in the strain plus two linear couplings. At its minimum it equals half the sum of the couplings. The strain is the sum of the two separate strain fields, and by reciprocity the two cross terms are equal. Together they give

$$E(\mathbf r)=-P_2\operatorname{tr}\varepsilon^{(1)}(\mathbf r),$$

where $\varepsilon^{(1)}$ is the strain due to particle 1 alone.

## Problem 2. How does the crystal answer one plane wave?

Write $E(\mathbf r)$ as a Fourier integral.

**Solution.** Use $u(\mathbf r)=\int\frac{d^3k}{(2\pi)^3}\,u(\mathbf k)\,e^{i\mathbf k\cdot\mathbf r}$ and $\mathbf k=k\boldsymbol\kappa$ with $|\boldsymbol\kappa|=1$. The stress is the Hooke stress minus $P_1\delta_{ij}\delta(\mathbf r)$, and its divergence vanishes. Hence

$$-k^2\,\Gamma(\boldsymbol\kappa)\,u=ik\,\boldsymbol\kappa P_1,\qquad u=-\frac{i}{k}P_1\Gamma^{-1}\boldsymbol\kappa .$$

For a cubic crystal the matrix is

$$\Gamma_{ij}=C_{44}\delta_{ij}+(C_{12}+C_{44})\kappa_i\kappa_j+d\,\kappa_i^2\delta_{ij},$$

without summation in the last term. Its first diagonal element is $C_{11}\kappa_1^2+C_{44}(1-\kappa_1^2)$, as Hooke's law requires. The dilatation is $i\mathbf k\cdot u=P_1g(\boldsymbol\kappa)$, and therefore

$$E(\mathbf r)=-P_1P_2\int\frac{d^3k}{(2\pi)^3}\,g(\boldsymbol\kappa)\,e^{i\mathbf k\cdot\mathbf r},\qquad g=\boldsymbol\kappa\cdot\Gamma^{-1}\boldsymbol\kappa .$$

The function $g$ depends on the direction of $\mathbf k$ but not on its length.

## Problem 3. What does weak anisotropy change?

Expand $g$ to first order in $d$, and separate its average over directions.

**Solution.** At $d=0$, $\boldsymbol\kappa$ is an eigenvector of $\Gamma$ with eigenvalue $L_0=C_{12}+2C_{44}$. The first-order change of the inverse matrix is $-\Gamma_0^{-1}(\Gamma-\Gamma_0)\Gamma_0^{-1}$, so

$$g=\frac1{L_0}-\frac{d}{L_0^2}S(\boldsymbol\kappa)+O(d^2),\qquad S(\boldsymbol\kappa)=\kappa_1^4+\kappa_2^4+\kappa_3^4 .$$

The average of $\kappa_1^4$ over the unit sphere is $1/5$, so the average of $S$ is $3/5$. Define

$$L=C_{12}+2C_{44}+\tfrac35d .$$

Then $1/L_0=1/L+3d/(5L^2)+O(d^2)$, and

$$g=\frac1L-\frac d{L^2}\left[S(\boldsymbol\kappa)-\tfrac35\right]+O(d^2).$$

Replacing $L_0$ by $L$ in the second term alters the result at order $d^2$, beyond the order kept here.

## Problem 4. How does a function of direction return to real space?

For a smooth, even function $g(\boldsymbol\kappa)$, evaluate the Fourier integral at $r\neq0$. Apply the rule to $S-3/5$.

**Solution.** Let $c=\boldsymbol\kappa\cdot\mathbf n$, and let $\varphi$ be the angle around $\mathbf n$, so that the solid angle element is $dc\,d\varphi$. Since $g$ is even, the directions $\boldsymbol\kappa$ and $-\boldsymbol\kappa$ can be paired, and the radial integral becomes

$$\frac12\int_{-\infty}^{\infty}k^2e^{ikrc}\,dk=-\pi\,\delta''(rc)=-\frac{\pi}{r^3}\,\delta''(c)$$

in the sense of distributions. Two integrations by parts give

$$\int\frac{d^3k}{(2\pi)^3}\,g\,e^{i\mathbf k\cdot\mathbf r}=-\frac1{8\pi^2r^3}\left[\frac{\partial^2}{\partial c^2}\int_0^{2\pi}g\,d\varphi\right]_{c=0}.$$

A constant $g$ gives zero. Two dilatation centres in an isotropic crystal therefore do not interact at $r\ne0$.

Next take $h(\boldsymbol\kappa)=S(\boldsymbol\kappa)-3/5$. The polynomial $x^4+y^4+z^4-\frac35(x^2+y^2+z^2)^2$ satisfies Laplace's equation, because the Laplacians of its two parts are $12r^2$ and $\frac35\cdot20r^2$. So $h$ is a surface harmonic of degree 4. Averaging it around $\mathbf n$ leaves a multiple of the Legendre polynomial $P_4(c)$, and the value at $c=1$ fixes the factor:

$$\frac1{2\pi}\int_0^{2\pi}h\,d\varphi=h(\mathbf n)P_4(c),\qquad P_4(c)=\frac{35c^4-30c^2+3}{8}.$$

With $P_4''(0)=-15/2$, the transform of $h$ is

$$\int\frac{d^3k}{(2\pi)^3}\,h(\boldsymbol\kappa)\,e^{i\mathbf k\cdot\mathbf r}=\frac{15}{8\pi r^3}\,h(\mathbf n).$$

## Problem 5. Which directions attract?

Assemble the pair energy, find its angular average, and determine the sign of the force for like centres when $d<0$.

**Solution.** Problems 2 to 4 combine to

$$\boxed{E(\mathbf r)=\frac{15\,d\,P_1P_2}{8\pi L^2r^3}\left(n_1^4+n_2^4+n_3^4-\frac35\right)}$$

to first order in $d$, for $r\neq0$. The average over directions at fixed $r$ is zero, because the average of $S$ is $3/5$.

The sum $S(\mathbf n)$ lies between $1/3$ and $1$. It reaches $1$ along the cube axes and $1/3$ along the body diagonals. The bracket is therefore

- $+2/5$ along [100],
- $-1/10$ along [110],
- $-4/15$ along [111].

The radial force is $-\partial E/\partial r=3E/r$, so negative energy means attraction. For like centres, $P_1P_2>0$. With $d<0$ they attract along [100] and repel along [110] and [111]. If one centre is oversized and the other undersized, $P_1P_2<0$ and all these signs reverse.

## Problem 6. When is a particle far enough away to be a point?

Replace the points by uniform spheres of radii $R_1$ and $R_2$, with $r>R_1+R_2$. Find the pair energy to first order in $d$.

**Solution.** Each dipole strength is now spread evenly over its sphere, so the point energy has to be averaged over both spheres. For a function $f$ with $\nabla^2\nabla^2f=0$ throughout a ball of radius $R$, Pizzetti's formula gives the average over the ball as

$$\langle f\rangle=f+\frac{R^2}{10}\nabla^2f,$$

with the right side taken at the centre. For a surface harmonic $h$ of degree 4,

$$\nabla^2\frac{h}{r^{3}}=(6-20)\frac{h}{r^{5}}=-14\frac{h}{r^{5}},\qquad \nabla^2\frac{h}{r^{5}}=(20-20)\frac{h}{r^{7}}=0 .$$

The condition is met, and averaging over one sphere after the other gives

$$E_{\text{spheres}}=E(\mathbf r)\left[1-\frac{7(R_1^2+R_2^2)}{5r^2}\right].$$

For equal radii $R$ the bracket is $1-14R^2/(5r^2)$. Differentiating $r^{-3}-\frac{14}5R^2r^{-5}$ shows that the radial force passes through zero at $r=\sqrt{14/3}\,R$. At larger distances it has the sign found for points.

## Problem 7. What does the formula give for your nickel layer?

Two equal γ′ spheres of radius 10 nm have their centres 100 nm apart in one nickel grain. Take a misfit strain $\varepsilon^*$ of 0.3 percent, an assumed parameter, and assume that the particles share nickel's elastic constants. Evaluate the first-order pair energy along [100].

**Solution.** The compiled room-temperature values listed by D. N. Blaschke are $C_{11}=$ 248.1 GPa, $C_{12}=$ 154.9 GPa and $C_{44}=$ 124.2 GPa. They give

- $d=$ −155.2 GPa,
- $L=$ 310.2 GPa,
- $d/L=$ −0.500.

So $d$ is negative, and like particles attract along [100] at first order. The dipole strength of each model particle is $P=$ 4.38 × 10⁴ eV. In the point limit the energy along [100] is −118 meV. The sphere factor from Problem 6 is 0.972, which changes the energy to −115 meV.

The energy is proportional to $(\varepsilon^*)^2$. Doubling the assumed misfit multiplies it by four, and reversing the sign of the misfit in both particles leaves it unchanged.

## Problem 8. Do the signs survive without the expansion in $d$?

The ratio $d/L$ just found is not small. Keep all orders in $d$ for point centres, and compare the two calculations along three directions.

**Solution.** Put $b=C_{12}+C_{44}$ and let $D$ be the diagonal matrix with elements $C_{44}+d\kappa_i^2$. Then $\Gamma=D+b\,\boldsymbol\kappa\boldsymbol\kappa^T$. Solving $\Gamma\mathbf y=\boldsymbol\kappa$ for $g=\boldsymbol\kappa\cdot\mathbf y$ gives

$$g=\frac{q}{1+bq},\qquad q=\boldsymbol\kappa\cdot D^{-1}\boldsymbol\kappa .$$

With $I_2=\kappa_1^2\kappa_2^2+\kappa_2^2\kappa_3^2+\kappa_3^2\kappa_1^2$ and $I_3=\kappa_1^2\kappa_2^2\kappa_3^2$, clearing the denominators gives

$$g=\frac{N}{M+bN},$$

$$N=C_{44}^2+2C_{44}d\,I_2+3d^2I_3,$$

$$M=C_{44}^3+C_{44}^2d+C_{44}d^2I_2+d^3I_3 .$$

This form also covers directions in which an element of $D$ vanishes, by continuity. The rule of Problem 4 then yields

$$E(\mathbf r)=\frac{P_1P_2}{8\pi^2r^3}\left[\frac{\partial^2}{\partial c^2}\int_0^{2\pi}g\,d\varphi\right]_{c=0}.$$

For the two model particles of Problem 7, treated as points at the same distance, the energies are:

| Direction | First order in $d$ (meV) | All orders in $d$ (meV) |
|---|---:|---:|
| [100] | −118 | −86.7 |
| [110] | 29.5 | 84.7 |
| [111] | 78.8 | 133 |

The three signs agree. The higher orders weaken the attraction along [100] and strengthen the repulsion along [110] and [111]. The all-order energy also varies as $r^{-3}$, so its sign again fixes the sign of the radial force.

For your layer, then, use the boxed formula for the signs along these three directions and the last column for the sizes. Both columns scale as $(\varepsilon^*)^2$, so a measured misfit can replace my assumed one by a single multiplication.

Yours,
Henrik